# Why GaAs(110) Has a Clean Gap Yet Pins Metal Contacts: verification in Python

```python
"""
Result under test: a relaxed model GaAs(110) surface has no level in the
fundamental gap, but coupling it to a metal continuum gives the gap density
    D(E) = (1/pi) g y' / ((y-U)^2 + g^2)      per chain and spin,
and the pinning slope S = 1/(1 + (e^2/eps0) D delta).
Symbols: y = inverse Green function of the unshifted chain end, y' = dy/dE,
U = relaxation shift of the end orbital, g = half width due to the metal,
delta = dipole length divided by permittivity, D there is per area with spin.
Each surface cell has a cation-ended (+DELTA) and an anion-ended (-DELTA) chain.
Energies in eV from midgap, lengths in nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal, eigvalsh_tridiagonal
from scipy.optimize import brentq

# Chosen model parameters (GaAs-like, rough)
GAP, DELTA, T2, SHIFT = 1.42, 0.50, 2.50, 1.20
LATTICE, EPS_S, AFFINITY = 0.565, 12.9, 4.1
LATERAL = 0.6                       # fractional fall of t1 at the zone corner
BOND, METAL_HOP = 2.5, 5.0          # metal-semiconductor and metal hopping
SPACING, EPS_I = 0.20, 2.0          # interface dipole gap and permittivity
DOPING = 1e17                       # cm^-3
TEMPERATURE = 300.0
EC = GAP / 2
T1 = T2 - np.sqrt(EC**2 - DELTA**2)
WIDTH = BOND**2 / METAL_HOP
AREA = LATTICE**2 / np.sqrt(2)
CELL = LATTICE / np.sqrt(2)         # depth of two atomic layers
COULOMB = sc.e / sc.epsilon_0 * 1e9                     # V nm
HBAR2_M = sc.hbar**2 / sc.m_e / sc.e * 1e18             # eV nm^2
KT = sc.k * TEMPERATURE / sc.e
SITES = 121


def lateral_hop(kx, ky):
    return T1 * (1 - LATERAL * (2 - np.cos(kx) - np.cos(ky)) / 4)


def hop_grid(n):
    """First quadrant of an n by n midpoint grid; the rest is symmetric."""
    k = (np.arange(n // 2) + 0.5) * 2 * np.pi / n
    kx, ky = np.meshgrid(k, k)
    return lateral_hop(kx, ky).ravel()


def inverse_green(E, a, t1):
    x = E**2 - a**2
    b = x + T2**2 - t1**2
    root = np.sqrt(np.maximum(b**2 - 4 * x * T2**2, 0))
    return 2 * T2**2 * (E - a) / (b + root)


def tail(E, a, t1):
    """Norm relative to end site, cell-to-cell ratio, and mean depth."""
    y = inverse_green(E, a, t1)
    r = (E - a - y) / t1
    lam = T2 * r / y
    norm = (1 + r**2) / (1 - lam**2)
    depth = CELL * lam**2 / (1 - lam**2) + CELL / 2 * r**2 / (1 + r**2)
    return norm, lam, depth


def density(E, a, t1, shift, width):
    y = inverse_green(E, a, t1)
    return width * tail(E, a, t1)[0] / np.pi / ((y - shift)**2 + width**2)


def excess(E, a, t1, shift, width):
    return -np.arctan(width / (inverse_green(E, a, t1) - shift)) / np.pi


def chain(a, t1, shift, sites=SITES):
    diag = a * (-1.0)**np.arange(sites)
    diag[0] += shift
    off = np.where(np.arange(sites - 1) % 2 == 0, t1, T2)
    return diag, off


def open_matrix(a, t1, shift, width):
    diag, off = chain(a, t1, shift)
    h = np.diag(diag).astype(complex) + np.diag(off, 1) + np.diag(off, -1)
    h[0, 0] -= 1j * width
    return h


def open_levels(a, t1, shift, width):
    return np.linalg.eigvals(open_matrix(a, t1, shift, width))


def occupation(levels, mu):
    """Integral of the broadened level densities up to mu."""
    return np.sum(0.5 + np.arctan2(mu - levels.real, -levels.imag) / np.pi)


def gap_levels(a, t1, shift, sites=SITES):
    levels = eigvalsh_tridiagonal(*chain(a, t1, shift, sites))
    return levels[np.abs(levels) < EC - 1e-9]


hops = hop_grid(8)

# Free surface: finite chains against the bound-level condition
threshold = T2 * (EC - DELTA) / (T2 - T1)
for t in np.append(hops, T1):
    for sign in (1, -1):
        old = gap_levels(sign * DELTA, t, 0.0)
        assert len(old) == 1 and abs(old[0] - sign * DELTA) < 1e-6
        assert len(gap_levels(sign * DELTA, t, sign * SHIFT)) == 0
partial = 0.7 * threshold
bound = gap_levels(DELTA, T1, partial, 801)
root = brentq(lambda E: inverse_green(E, DELTA, T1) - partial,
              DELTA, EC - 1e-10)
assert len(bound) == 1 and abs(bound[0] - root) < 1e-6
assert len(gap_levels(DELTA, T1, 1.1 * threshold, 801)) == 0

# Contact: matrix inversion against density, decay and mean depth
for t in (T1, hops[5], hops[-1]):
    for sign in (1, -1):
        energy = 0.1
        a, u = sign * DELTA, sign * SHIFT
        green = np.linalg.inv(energy * np.eye(SITES)
                              - open_matrix(a, t, u, WIDTH))
        local = -np.diag(green).imag / np.pi
        norm, lam, depth = tail(energy, a, t)
        assert abs(local.sum() / density(energy, a, t, u, WIDTH) - 1) < 1e-6
        assert abs(local[2] / local[0] - lam**2) < 1e-6
        z = np.arange(SITES) * CELL / 2
        assert abs((local * z).sum() / local.sum() - depth) < 1e-6
        step = 1e-4
        slope = (inverse_green(energy + step, a, t)
                 - inverse_green(energy - step, a, t)) / (2 * step)
        assert abs(slope / norm - 1) < 1e-5
        kd = np.arccosh((t**2 + T2**2 + DELTA**2 - energy**2) / (2 * t * T2))
        assert abs(kd + np.log(abs(lam))) < 1e-8

# Charge including the valence deficit: complex levels against arctangents
for t in (T1, hops[5]):
    lc = open_levels(DELTA, t, SHIFT, WIDTH)
    la = open_levels(-DELTA, t, -SHIFT, 0.8)
    for mu in (-0.6, 0.2):
        counted = occupation(lc, mu) + occupation(la, mu) - SITES
        formula = (excess(mu, DELTA, t, SHIFT, WIDTH)
                   + excess(mu, -DELTA, t, -SHIFT, 0.8))
        assert abs(counted - formula) < 1e-5

# At a single lateral wavevector, the neutral level for unequal shifts
# does not depend on a common coupling
neutral_formula = brentq(lambda E: 1.2 - inverse_green(E, DELTA, T1)
                         - inverse_green(E, -DELTA, T1) - 1.5, -0.45, 0.45)
for width in (0.5, 2.0):
    lc = open_levels(DELTA, T1, 1.2, width)
    la = open_levels(-DELTA, T1, -1.5, width)
    level = brentq(lambda m: occupation(lc, m) + occupation(la, m) - SITES,
                   -0.45, 0.45)
    assert abs(level - neutral_formula) < 1e-5

# Explicit metal chain: continuum inside the gap, then moved far away
metal_sites, window = 4000, 0.45
diag, off = chain(DELTA, T1, SHIFT)
full_diag = np.concatenate([np.zeros(metal_sites), diag])
full_off = np.concatenate([np.full(metal_sites - 1, METAL_HOP), [BOND], off])
_, vectors = eigh_tridiagonal(full_diag, full_off, select='v',
                              select_range=(-window, window))
explicit_weight = np.sum(vectors[metal_sites:]**2)
wide_weight = (excess(window, DELTA, T1, SHIFT, WIDTH)
               - excess(-window, DELTA, T1, SHIFT, WIDTH))
# tolerance: finite metal bandwidth and discrete metal levels
assert abs(explicit_weight / wide_weight - 1) < 0.04
for sign in (1, -1):
    diag, off = chain(sign * DELTA, T1, sign * SHIFT)
    far_diag = np.concatenate([np.full(400, 100.0), diag])
    far_off = np.concatenate([np.full(399, METAL_HOP), [BOND], off])
    far = eigvalsh_tridiagonal(far_diag, far_off)
    assert not np.any(np.abs(far) < EC)


def contact(shift, width, t, eps_i=EPS_I):
    """Midgap density per eV nm^2, mean depth, delta and slope S."""
    cation = density(0.0, DELTA, t, shift, width)
    anion = density(0.0, -DELTA, t, -shift, width)
    d = 2 * np.mean(cation + anion) / AREA
    depth = np.sum(cation * tail(0.0, DELTA, t)[2]) / np.sum(cation)
    delta = SPACING / eps_i + depth / EPS_S
    return d, depth, delta, 1 / (1 + COULOMB * d * delta)


D, depth, delta, S = contact(SHIFT, WIDTH, hops)
assert abs(contact(SHIFT, WIDTH, hop_grid(32))[0] / D - 1) < 0.01
lifted = contact(0.0, WIDTH, hops)
weak = contact(SHIFT, 0.05, hops)
centre = contact(SHIFT, WIDTH, np.array([T1]))
corner_hop = lateral_hop(np.pi, np.pi)
corner = contact(SHIFT, WIDTH, np.array([corner_hop]))
stiff = contact(SHIFT, WIDTH, hops, 4.0)

# Self-consistent slope with charge counted from complex levels
all_levels = [(open_levels(DELTA, t, SHIFT, WIDTH),
               open_levels(-DELTA, t, -SHIFT, WIDTH)) for t in hops]


def counted_charge(mu):
    return 2 * np.mean([occupation(c, mu) + occupation(a, mu) - SITES
                        for c, a in all_levels]) / AREA


def sheet_charge(mu, anion_width=WIDTH):
    return 2 * np.mean(excess(mu, DELTA, hops, SHIFT, WIDTH)
                       + excess(mu, -DELTA, hops, -SHIFT, anion_width)) / AREA


def fermi_level(mu0, charge):
    return brentq(lambda m: m + COULOMB * delta * charge(m) - mu0, -0.7, 0.7)


numeric_S = (fermi_level(0.05, counted_charge)
             - fermi_level(-0.05, counted_charge)) / 0.1
assert abs(numeric_S / S - 1) < 0.01

works = (4.3, 5.3)
barriers = [EC - fermi_level(AFFINITY + EC - w, sheet_charge) for w in works]
neutral_shift = brentq(lambda m: sheet_charge(m, 1.25 * WIDTH), -0.6, 0.6)
deficit = -sheet_charge(-EC) * AREA

# Masses from finite differences of the bands
q = 1e-3
band = lambda p: np.sqrt(DELTA**2 + T1**2 + T2**2 - 2 * T1 * T2 * np.cos(p))
mass = HBAR2_M / (CELL**2 * 2 * (band(q) - band(0)) / q**2)
side = lambda p: np.sqrt(DELTA**2 + (T2 - lateral_hop(p, 0))**2)
side_mass = HBAR2_M / (LATTICE**2 * 2 * (side(q) - side(0)) / q**2)
corner_gap = 2 * np.sqrt(DELTA**2 + (T2 - corner_hop)**2)
decay = [-CELL / (2 * np.log(abs(tail(0.0, DELTA, t)[1])))
         for t in (T1, corner_hop)]

# Neglected effects at the stated doping; full barrier taken as band bending
doping = DOPING * 1e-21
depletion = np.sqrt(2 * EPS_S * doping * barriers[1] / COULOMB)
field = COULOMB * depletion / EPS_S
image = np.sqrt(COULOMB * field / (4 * np.pi * EPS_S))
tunnel = 0.5 * np.sqrt(HBAR2_M / mass * COULOMB * doping / EPS_S)
depletion_shift = COULOMB * delta * depletion * S
pair = lambda E: np.mean(density(E, DELTA, hops, SHIFT, WIDTH)
                         + density(E, -DELTA, hops, -SHIFT, WIDTH))
curvature = (pair(0.1) + pair(-0.1) - 2 * pair(0.0)) / 0.1**2
thermal = np.pi**2 / 6 * KT**2 * curvature / pair(0.0)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Gap", GAP, "eV")
show("Site energy Delta", DELTA, "eV")
show("Hopping t1 at zone centre", T1, "eV")
show("Hopping t2", T2, "eV")
show("Fractional lateral fall of t1", LATERAL)
show("Relaxation shift U", SHIFT, "eV")
show("Threshold shift", threshold, "eV")
show("Lattice constant", LATTICE, "nm")
show("Surface cell area", AREA, "nm^2")
show("Chain cell depth d", CELL, "nm")
show("Metal bond hopping", BOND, "eV")
show("Metal hopping", METAL_HOP, "eV")
show("Coupling half width", WIDTH, "eV")
show("Unrelaxed cation level", gap_levels(DELTA, T1, 0.0)[0], "eV")
show("Unrelaxed anion level", gap_levels(-DELTA, T1, 0.0)[0], "eV")
show("Relaxed free levels in gap",
     sum(len(gap_levels(s * DELTA, t, s * SHIFT))
         for s in (1, -1) for t in np.append(hops, T1)))
show("y at midgap, cation, centre", inverse_green(0.0, DELTA, T1), "eV")
show("Tail norm y' at midgap, centre", tail(0.0, DELTA, T1)[0])
show("Density decay length, centre", decay[0], "nm")
show("Density decay length, corner", decay[1], "nm")
show("Explicit/wide-band gap weight", explicit_weight / wide_weight)
show("Valence deficit per surface cell", deficit, "electrons")
show("Midgap density, relaxed", D * 1e14, "/(eV cm^2)")
show("Midgap density, relaxation lifted", lifted[0] * 1e14, "/(eV cm^2)")
show("Mean depth of gap charge", depth, "nm")
show("Interface dipole gap s", SPACING, "nm")
show("Interface permittivity", EPS_I)
show("Semiconductor permittivity", EPS_S)
show("Constant e/eps0", COULOMB, "V nm")
show("Dipole length delta", delta, "nm")
show("Slope S, relaxed", S)
show("Slope S, self-consistent count", numeric_S)
show("Slope S, relaxation lifted", lifted[3])
show("Slope S, half width 0.05 eV", weak[3])
show("Electron affinity", AFFINITY, "eV")
for w, b in zip(works, barriers):
    print(f"Work function {w:.1f} eV: barrier without dipole "
          f"{w - AFFINITY:.3f} eV, with dipole {b:.3f} eV")
show("Neutral-level shift, anion width +25%", neutral_shift, "eV")
show("Chain mass", mass, "m0")
show("Lateral mass, long side of surface cell", side_mass, "m0")
show("Local gap at zone corner", corner_gap, "eV")
show("S using zone centre only", centre[3])
show("S using zone corner only", corner[3])
show("S with interface permittivity 4", stiff[3])
show("Temperature", TEMPERATURE, "K")
show("Thermal energy", KT * 1e3, "meV")
show("Thermal fractional change of D", thermal)
show("Doping", DOPING, "cm^-3")
show("Depletion sheet density", depletion * 1e14, "cm^-2")
show("Surface cell density", 1e14 / AREA, "cm^-2")
show("Fermi shift by depletion charge", depletion_shift * 1e3, "meV")
show("Maximum depletion field", field * 10, "MV/cm")
show("Image-force lowering", image * 1e3, "meV")
show("Tunnelling energy E00", tunnel * 1e3, "meV")
print("PASS")
```

It prints:

```
Gap: 1.42 eV
Site energy Delta: 0.5 eV
Hopping t1 at zone centre: 1.996 eV
Hopping t2: 2.5 eV
Fractional lateral fall of t1: 0.6
Relaxation shift U: 1.2 eV
Threshold shift: 1.041 eV
Lattice constant: 0.565 nm
Surface cell area: 0.2257 nm^2
Chain cell depth d: 0.3995 nm
Metal bond hopping: 2.5 eV
Metal hopping: 5 eV
Coupling half width: 1.25 eV
Unrelaxed cation level: 0.5 eV
Unrelaxed anion level: -0.5 eV
Relaxed free levels in gap: 0
y at midgap, cation, centre: -1.195 eV
Tail norm y' at midgap, centre: 2.391
Density decay length, centre: 0.6311 nm
Density decay length, corner: 0.1686 nm
Explicit/wide-band gap weight: 0.996
Valence deficit per surface cell: 0.3805 electrons
Midgap density, relaxed: 1.942e+14 /(eV cm^2)
Midgap density, relaxation lifted: 4.873e+14 /(eV cm^2)
Mean depth of gap charge: 0.1918 nm
Interface dipole gap s: 0.2 nm
Interface permittivity: 2
Semiconductor permittivity: 12.9
Constant e/eps0: 18.1 V nm
Dipole length delta: 0.1149 nm
Slope S, relaxed: 0.1985
Slope S, self-consistent count: 0.1985
Slope S, relaxation lifted: 0.08987
Slope S, half width 0.05 eV: 0.8147
Electron affinity: 4.1 eV
Work function 4.3 eV: barrier without dipole 0.200 eV, with dipole 0.609 eV
Work function 5.3 eV: barrier without dipole 1.200 eV, with dipole 0.807 eV
Neutral-level shift, anion width +25%: 0.1462 eV
Chain mass: 0.06793 m0
Lateral mass, long side of surface cell: 1.123 m0
Local gap at zone corner: 3.547 eV
S using zone centre only: 0.149
S using zone corner only: 0.2411
S with interface permittivity 4: 0.3049
Temperature: 300 K
Thermal energy: 25.85 meV
Thermal fractional change of D: 0.002095
Doping: 1e+17 cm^-3
Depletion sheet density: 1.073e+12 cm^-2
Surface cell density: 4.43e+14 cm^-2
Fermi shift by depletion charge: 4.427 meV
Maximum depletion field: 0.1505 MV/cm
Image-force lowering: 40.98 meV
Tunnelling energy E00: 6.272 meV
PASS
```
